# Pilling-Bedworth ratio of copper and cuprous oxide, and the film stress: a numerical check

```python
"""Pilling-Bedworth ratio R of copper oxidising to cuprous oxide, Cu2O.
Result under test: R = M_ox*rho_m/(n*M_m*rho_ox), n = metal atoms per oxide
formula unit; R > 1 means that the oxide fills more volume than the metal used.
A film forced to keep the metal's footprint has elastic strain R**(-1/3) - 1
and in-plane stress E*strain/(1 - nu); tension is positive.
M: molar mass, rho: density, E: Young's modulus, nu: Poisson's ratio.
This fully constrained stress is an upper scale, not a predicted film stress.
Elastic and thermal constants are rough typical values.
"""
import itertools
import numpy as np
from scipy.constants import N_A

# Molar masses in g/mol, densities in g/cm3, cell edges in nm
M_CU, M_O, M_MG = 63.546, 15.999, 24.305
RHO_CU, RHO_CU2O, RHO_CU2O_LOW = 8.96, 6.1, 6.0
A_CU, A_CU2O = 0.3615, 0.4270
M_CU2O = 2 * M_CU + M_O


def pb_ratio(m_oxide, rho_oxide, m_metal, rho_metal, n_metal):
    return m_oxide * rho_metal / (n_metal * m_metal * rho_oxide)


# Cuprite cell: count atoms and nearest neighbours with periodic images
oxygen = np.array([[0, 0, 0], [0.5, 0.5, 0.5]])
copper = np.array([[1, 1, 1], [3, 3, 1], [3, 1, 3], [1, 3, 3]]) / 4
images = np.array(list(itertools.product([-1, 0, 1], repeat=3)))


def neighbours(site, others):
    distances = np.linalg.norm(
        (others[:, None, :] + images[None, :, :] - site).reshape(-1, 3), axis=1)
    return int(np.sum(distances < distances.min() + 1e-6))


assert all(neighbours(site, copper) == 4 for site in oxygen)
assert all(neighbours(site, oxygen) == 2 for site in copper)
n_cu = len(copper) / len(oxygen)
assert n_cu == 2

v_cu = M_CU / RHO_CU
v_cu2o = M_CU2O / RHO_CU2O
ratio = pb_ratio(M_CU2O, RHO_CU2O, M_CU, RHO_CU, 2)
ratio_cell = (A_CU2O**3 / len(copper)) / (A_CU**3 / 4)
# One per cent allows for the rounding of the oxide density to two figures
assert abs(ratio / ratio_cell - 1) < 0.01
rho_cu_cell = 4 * M_CU / (N_A * (A_CU * 1e-7)**3)
rho_ox_cell = len(oxygen) * M_CU2O / (N_A * (A_CU2O * 1e-7)**3)
assert abs(rho_cu_cell / RHO_CU - 1) < 0.01
assert abs(rho_ox_cell / RHO_CU2O - 1) < 0.01

# Contrasting case: hexagonal Mg (2 atoms per cell) and rock-salt MgO
ratio_mg = pb_ratio(M_MG + M_O, 3.58, M_MG, 1.74, 1)
mg_cell_volume = np.sqrt(3) / 2 * 0.3209**2 * 0.5211
ratio_mg_cell = (0.4212**3 / 4) / (mg_cell_volume / 2)
assert abs(ratio_mg / ratio_mg_cell - 1) < 0.01
assert ratio_mg < 1 < ratio

# Thickness, checked by counting copper atoms per unit area
h_metal = 100.0  # nm consumed
h_oxide = ratio * h_metal
atoms_per_area = h_metal * 4 / A_CU**3
h_oxide_count = atoms_per_area * A_CU2O**3 / len(copper)
assert abs(h_oxide / h_oxide_count - 1) < 0.01

# Lateral misfit, checked by the cell edges of the two copper sublattices
free_expansion = ratio**(1 / 3) - 1
strain = ratio**(-1 / 3) - 1
assert abs(strain - (A_CU / A_CU2O - 1)) < 0.003
assert strain < 0 < ratio_mg**(-1 / 3) - 1


def cubic_stiffness(c11, c12, c44):
    one = np.eye(3)
    tensor = c12 * np.einsum('ij,kl->ijkl', one, one)
    tensor += c44 * (np.einsum('ik,jl->ijkl', one, one)
                     + np.einsum('il,jk->ijkl', one, one))
    for axis in range(3):
        tensor[axis, axis, axis, axis] += c11 - c12 - 2 * c44
    return tensor


def biaxial_response(tensor, normal):
    """In-plane stress and normal strain per unit equal in-plane strain."""
    normal = np.array(normal, float) / np.linalg.norm(normal)
    plane = np.eye(3) - np.outer(normal, normal)
    matrix = np.einsum('ijkl,j,l->ik', tensor, normal, normal)
    load = np.einsum('ijkl,kl,j->i', tensor, plane, normal)
    shift = -np.linalg.solve(matrix, load)
    full_strain = plane + (np.outer(normal, shift) + np.outer(shift, normal)) / 2
    stress = np.einsum('ijkl,kl->ij', tensor, full_strain)
    assert np.allclose(stress @ normal, 0, atol=1e-9)
    return np.trace(stress) / 2, shift @ normal


E_OX, NU_OX = 30.0, 0.45  # GPa, rough
modulus = E_OX / (1 - NU_OX)
lame = E_OX * NU_OX / ((1 + NU_OX) * (1 - 2 * NU_OX))
shear = E_OX / (2 * (1 + NU_OX))
isotropic = cubic_stiffness(lame + 2 * shear, lame, shear)
modulus_tensor, normal_response = biaxial_response(isotropic, [1, 2, 3])
assert abs(modulus / modulus_tensor - 1) < 1e-9
normal_strain = -2 * NU_OX / (1 - NU_OX) * strain
assert abs(normal_strain - normal_response * strain) < 1e-9
stress_full = modulus * strain  # GPa
assert abs(stress_full) > E_OX / 10
retained = 0.01
stress_retained = retained * stress_full * 1000  # MPa
h_squeezed = h_metal * (1 + free_expansion) * (1 + normal_strain)

# Elastic anisotropy, rough cubic constants of Cu2O in GPa
C11, C12, C44 = 121.0, 105.0, 12.1
crystal = cubic_stiffness(C11, C12, C44)
modulus_001 = biaxial_response(crystal, [0, 0, 1])[0]
modulus_111 = biaxial_response(crystal, [1, 1, 1])[0]
assert abs(modulus_001 - (C11 + C12 - 2 * C12**2 / C11)) < 1e-8
bulk3 = C11 + 2 * C12
assert abs(modulus_111 - 6 * C44 * bulk3 / (bulk3 + 4 * C44)) < 1e-8
assert modulus_001 < modulus < modulus_111

# Flat two-layer plate: force balance and common in-plane length
h_plate = 1.0e6  # nm
E_CU, NU_CU = 130.0, 0.34  # GPa, rough
modulus_cu = E_CU / (1 - NU_CU)
film_stress, plate_stress = np.linalg.solve(
    [[h_oxide, h_plate], [1 / modulus, -1 / modulus_cu]], [0, strain])
assert abs(film_stress / stress_full - 1) < 1e-3
assert abs(plate_stress / (-stress_full * h_oxide / h_plate) - 1) < 1e-3

# Heating and cooling, rough expansion coefficients per kelvin
ALPHA_CU, ALPHA_OX = 17e-6, 2e-6
T_GROWTH, T_ROOM = 200.0, 20.0  # deg C
delta_t = T_GROWTH - T_ROOM
ratio_hot = ratio * ((1 + ALPHA_OX * delta_t) / (1 + ALPHA_CU * delta_t))**3
thermal_strain = -(ALPHA_CU - ALPHA_OX) * delta_t
direct_strain = (1 - ALPHA_CU * delta_t) / (1 - ALPHA_OX * delta_t) - 1
assert abs(thermal_strain / direct_strain - 1) < 0.01
thermal_stress = modulus * thermal_strain * 1000  # MPa
ratio_low = pb_ratio(M_CU2O, RHO_CU2O_LOW, M_CU, RHO_CU, 2)

print(f"Molar mass Cu: {M_CU:.3f} g/mol")
print(f"Molar mass O: {M_O:.3f} g/mol")
print(f"Molar mass Cu2O: {M_CU2O:.3f} g/mol")
print(f"Density Cu: {RHO_CU:.2f} g/cm3")
print(f"Density Cu2O: {RHO_CU2O:.2f} g/cm3")
print(f"Molar volume Cu: {v_cu:.3f} cm3/mol")
print(f"Volume of 2 mol Cu: {2 * v_cu:.3f} cm3")
print(f"Molar volume Cu2O: {v_cu2o:.3f} cm3/mol")
print(f"Pilling-Bedworth ratio R: {ratio:.3f}")
print(f"R if n = 2 is forgotten: {2 * ratio:.3f}")
print(f"Cell edge Cu: {A_CU:.4f} nm")
print(f"Cell edge Cu2O: {A_CU2O:.4f} nm")
print(f"R from crystal cells: {ratio_cell:.3f}")
print(f"Cell density Cu: {rho_cu_cell:.3f} g/cm3")
print(f"Cell density Cu2O: {rho_ox_cell:.3f} g/cm3")
print(f"R for Mg to MgO, densities: {ratio_mg:.3f}")
print(f"R for Mg to MgO, cells: {ratio_mg_cell:.3f}")
print(f"Copper consumed: {h_metal:.0f} nm")
print(f"Oxide thickness, no stored strain: {h_oxide:.1f} nm")
print(f"Rise of outer surface: {h_oxide - h_metal:.1f} nm")
print(f"Free linear expansion: {100 * free_expansion:.2f} %")
print(f"Fully constrained elastic strain: {100 * strain:.2f} %")
print(f"Oxide Young's modulus, rough: {E_OX:.0f} GPa")
print(f"Oxide Poisson's ratio, rough: {NU_OX:.2f}")
print(f"Biaxial modulus E/(1-nu): {modulus:.1f} GPa")
print(f"Fully constrained stress: {stress_full:.2f} GPa")
print(f"Ideal-strength scale E/10: {E_OX / 10:.1f} GPa")
print(f"Size of stress over E: {abs(stress_full) / E_OX:.2f}")
print(f"Retained misfit, chosen: {100 * retained:.0f} %")
print(f"Stress at that retained misfit: {stress_retained:.0f} MPa")
print(f"Normal strain, constrained film: {100 * normal_strain:.1f} %")
print(f"Thickness, constrained film: {h_squeezed:.0f} nm")
print(f"R with oxide density {RHO_CU2O_LOW:.1f} g/cm3: {ratio_low:.3f}")
print(f"Growth temperature: {T_GROWTH:.0f} deg C")
print(f"Room temperature: {T_ROOM:.0f} deg C")
print(f"Expansion coefficient Cu, rough: {ALPHA_CU * 1e6:.0f} ppm/K")
print(f"Expansion coefficient Cu2O, rough: {ALPHA_OX * 1e6:.0f} ppm/K")
print(f"R at growth temperature: {ratio_hot:.3f}")
print(f"Thermal strain after cooling: {100 * thermal_strain:.2f} %")
print(f"Thermal stress after cooling: {thermal_stress:.0f} MPa")
print(f"Cu2O C11, C12, C44, rough: {C11:.0f}, {C12:.0f}, {C44:.1f} GPa")
print(f"Biaxial modulus, (001) film: {modulus_001:.1f} GPa")
print(f"Biaxial modulus, (111) film: {modulus_111:.1f} GPa")
print(f"Constrained stress, (001) film: {modulus_001 * strain:.2f} GPa")
print(f"Constrained stress, (111) film: {modulus_111 * strain:.2f} GPa")
print(f"Logarithmic constrained strain: {100 * np.log1p(strain):.2f} %")
print(f"Plate thickness: {h_plate * 1e-6:.0f} mm")
print(f"Cu Young's modulus, rough: {E_CU:.0f} GPa")
print(f"Cu Poisson's ratio, rough: {NU_CU:.2f}")
print(f"Balancing stress in flat plate: {plate_stress * 1000:.2f} MPa")
print(f"Film stress lost to plate: {100 * (1 - film_stress / stress_full):.4f} %")
print("all good")
```

Running it gives:

```
Molar mass Cu: 63.546 g/mol
Molar mass O: 15.999 g/mol
Molar mass Cu2O: 143.091 g/mol
Density Cu: 8.96 g/cm3
Density Cu2O: 6.10 g/cm3
Molar volume Cu: 7.092 cm3/mol
Volume of 2 mol Cu: 14.184 cm3
Molar volume Cu2O: 23.458 cm3/mol
Pilling-Bedworth ratio R: 1.654
R if n = 2 is forgotten: 3.308
Cell edge Cu: 0.3615 nm
Cell edge Cu2O: 0.4270 nm
R from crystal cells: 1.648
Cell density Cu: 8.935 g/cm3
Cell density Cu2O: 6.104 g/cm3
R for Mg to MgO, densities: 0.806
R for Mg to MgO, cells: 0.804
Copper consumed: 100 nm
Oxide thickness, no stored strain: 165.4 nm
Rise of outer surface: 65.4 nm
Free linear expansion: 18.26 %
Fully constrained elastic strain: -15.44 %
Oxide Young's modulus, rough: 30 GPa
Oxide Poisson's ratio, rough: 0.45
Biaxial modulus E/(1-nu): 54.5 GPa
Fully constrained stress: -8.42 GPa
Ideal-strength scale E/10: 3.0 GPa
Size of stress over E: 0.28
Retained misfit, chosen: 1 %
Stress at that retained misfit: -84 MPa
Normal strain, constrained film: 25.3 %
Thickness, constrained film: 148 nm
R with oxide density 6.0 g/cm3: 1.681
Growth temperature: 200 deg C
Room temperature: 20 deg C
Expansion coefficient Cu, rough: 17 ppm/K
Expansion coefficient Cu2O, rough: 2 ppm/K
R at growth temperature: 1.640
Thermal strain after cooling: -0.27 %
Thermal stress after cooling: -147 MPa
Cu2O C11, C12, C44, rough: 121, 105, 12.1 GPa
Biaxial modulus, (001) film: 43.8 GPa
Biaxial modulus, (111) film: 63.3 GPa
Constrained stress, (001) film: -6.76 GPa
Constrained stress, (111) film: -9.78 GPa
Logarithmic constrained strain: -16.77 %
Plate thickness: 1 mm
Cu Young's modulus, rough: 130 GPa
Cu Poisson's ratio, rough: 0.34
Balancing stress in flat plate: 1.39 MPa
Film stress lost to plate: 0.0046 %
all good
```
